# Space-charge-limited current with field-activated mobility: the meaning and accuracy of 0.891: verification in Python

```python
"""Space-charge-limited current with mobility mu(E) = mu0*exp(gamma*sqrt(E)).

Result under test: J = J0*F(u), J0 = (9/8)*eps*mu0*V^2/L^3, u = gamma*sqrt(V/L),
where F is given parametrically by s = gamma*sqrt(exit field):
    G = int_0^s t^3 e^t dt,  H = int_0^s t^5 e^t dt,
    u^2 = H/G,  F = (16/9)*G^3/H^2.
Murgatroyd's approximation is F = exp(0.891*u).
Symbols: V voltage, L thickness, eps permittivity, mu0 zero-field mobility,
gamma field-activation coefficient, xi = x/L distance from injecting contact.
Assumed: one carrier, drift only, no traps, zero field at the injecting contact.
The independent road integrates the field equation and shoots for the current.
"""
import math
import numpy as np
import mpmath as mp
from scipy.constants import epsilon_0
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq, minimize_scalar

mp.mp.dps = 40
K_MURGATROYD = 0.891

# Round model parameters
eps_r = 3.0
eps = eps_r * epsilon_0      # F/m
mu0 = 1e-10                  # m^2/(V s)
gamma = 5e-4                 # (m/V)^(1/2)
L = 100e-9                   # m


def constant_mobility_current(V):
    return 9 / 8 * eps * mu0 * V**2 / L**3


# ---------- direct numerical integration of the field equation ----------
def integrate_layer(J, mobility_ratio):
    """Return voltage and exit field for current density J.

    Unknown y = (E/E_ref)^2; the variable t = xi^(1/4) removes the
    square-root singularity of the field at the injecting contact.
    """
    E_ref = math.sqrt(2 * J * L / (eps * mu0))

    def rhs(t, state):
        root_y = math.sqrt(max(state[0], 0.0))
        jac = 4 * t**3
        return [jac / mobility_ratio(t**4, E_ref * root_y), jac * root_y]

    sol = solve_ivp(rhs, (0.0, 1.0), [0.0, 0.0], method="DOP853",
                    rtol=1e-9, atol=1e-17, max_step=0.03)
    assert sol.success
    return E_ref * L * sol.y[1, -1], E_ref * math.sqrt(sol.y[0, -1])


def solve_current(V, mobility_ratio, log_max):
    """Shoot for the current that gives voltage V; return J and exit field."""
    J0 = constant_mobility_current(V)

    def mismatch(q):
        return math.log(integrate_layer(J0 * math.exp(q), mobility_ratio)[0] / V)

    q = brentq(mismatch, -0.5, log_max, xtol=1e-11)
    J = J0 * math.exp(q)
    return J, integrate_layer(J, mobility_ratio)[1]


def activated(g):
    return lambda xi, E: math.exp(g * math.sqrt(E))


# ---------- derived parametric solution ----------
def parametric(s):
    """Return u and ln F for s = gamma*sqrt(exit field)."""
    s = mp.mpf(s)
    G = mp.exp(s) * (s**3 - 3*s**2 + 6*s - 6) + 6
    H = mp.exp(s) * (s**5 - 5*s**4 + 20*s**3 - 60*s**2 + 120*s - 120) + 120
    return float(mp.sqrt(H / G)), float(mp.log(mp.mpf(16) / 9 * G**3 / H**2))


def s_of_u(u):
    return brentq(lambda s: parametric(s)[0] - u, u, 1.2248 * u)


def ln_F(u):
    return parametric(s_of_u(u))[1]


print("MODEL PARAMETERS")
print(f"relative permittivity = {eps_r:.1f}; L = {L*1e9:.0f} nm")
print(f"mu0 = {mu0:.1e} m^2/(V s); gamma = {gamma:.1e} (m/V)^(1/2)")

# ---------- constant mobility: the integrator must give the 9/8 law ----------
J_const, E_const = solve_current(5.0, lambda xi, E: 1.0, 0.5)
assert abs(J_const / constant_mobility_current(5.0) - 1) < 1e-6
assert abs(E_const / (5.0 / L) - 1.5) < 1e-6
print(f"constant mobility, integrated: J/(eps mu0 V^2/L^3) = "
      f"{J_const * L**3 / (eps * mu0 * 25):.5f}")
print(f"constant mobility: exit field / mean field = {E_const * L / 5:.4f}")

# ---------- weight of local mobility in the current ----------
print("RESPONSE OF ln J TO A LOCAL BUMP IN ln mu (width 0.05 L)")
for centre in (0.2, 0.8):
    def bump(xi, c=centre):
        return math.exp(-0.5 * ((xi - c) / 0.05)**2)
    amp = 0.02
    J_up = solve_current(5.0, lambda xi, E: math.exp(amp * bump(xi)), 0.5)[0]
    J_dn = solve_current(5.0, lambda xi, E: math.exp(-amp * bump(xi)), 0.5)[0]
    response = math.log(J_up / J_dn) / (2 * amp)
    predicted = quad(lambda xi: 3 * (1 - math.sqrt(xi)) * bump(xi), 0, 1,
                     points=[centre])[0]
    assert abs(response / predicted - 1) < 1e-3
    print(f"bump at x/L = {centre}: integrated {response:.5f}, "
          f"weight formula {predicted:.5f}")
half_weight = quad(lambda xi: 3 * (1 - math.sqrt(xi)), 0, 0.5)[0]
print(f"weight carried by the injecting half of the layer = {half_weight:.4f}")

# ---------- small-u expansion ----------
slope0 = 24 / 35 * math.sqrt(1.5)
slope_from_weight = quad(lambda xi: 3 * (1 - math.sqrt(xi))
                         * math.sqrt(1.5 * math.sqrt(xi)), 0, 1)[0]
assert abs(slope_from_weight - slope0) < 1e-6
u_small, lnF_small = parametric(0.01)
curvature = (lnF_small - slope0 * u_small) / u_small**2
assert abs(curvature - 3 / 392) < 2e-5
g_weak = 0.05 / math.sqrt(5.0 / L)
J_weak = solve_current(5.0, activated(g_weak), 0.5)[0]
slope_weak = math.log(J_weak / constant_mobility_current(5.0)) / 0.05
assert abs(slope_weak - slope0 - 0.05 * 3 / 392) < 1e-5
print(f"initial slope of ln F: formula {slope0:.5f}, "
      f"integrated at u = 0.05: {slope_weak:.5f}")
print(f"quadratic coefficient: numerical {curvature:.5f}, 3/392 = {3/392:.5f}")

# ---------- universal function against direct integration ----------
print("UNIVERSAL FUNCTION (F by direct integration)")
print("u | F | ln F/u | exp(0.891u) | error % | exit field/mean field")
for u in (1.0, 2.0, 4.0, 6.0, 8.0, 10.0, 15.0):
    V = 5.0
    J, E_exit = solve_current(V, activated(u / math.sqrt(V / L)), 1.1 * u + 0.5)
    F = J / constant_mobility_current(V)
    s = s_of_u(u)
    assert abs(math.log(F) - parametric(s)[1]) < 1e-5
    assert abs(E_exit * L / V / (s / u)**2 - 1) < 1e-5
    approx = math.exp(K_MURGATROYD * u)
    print(f"{u:4.1f} | {F:.5g} | {math.log(F)/u:.4f} | {approx:.5g} | "
          f"{100*(approx/F-1):+.2f} | {E_exit*L/V:.4f}")

# ---------- ln F/u rises and the field flattens throughout ----------
s_grid = np.linspace(0.1, 60, 300)
table = np.array([parametric(s) for s in s_grid])
assert np.all(np.diff(table[:, 1] / table[:, 0]) > 0)
assert np.all(np.diff((s_grid / table[:, 0])**2) < 0)

# ---------- large-u expansion ----------
u_big, lnF_big = parametric(200.0)
asymptote = u_big - math.log(u_big) + 1 + math.log(16 / 9) - 3.5 / u_big
assert abs(lnF_big - asymptote) < 1e-3
assert abs(((200.0 / u_big)**2 - 1) * u_big / 2 - 1) < 0.03
u_mid = 15.0
asym_mid = u_mid - math.log(u_mid) + 1 + math.log(16 / 9) - 3.5 / u_mid
print(f"ln F at u = 15: exact {ln_F(u_mid):.4f}, large-u formula {asym_mid:.4f}")

# ---------- accuracy of the constant 0.891 ----------
def log_error(u):
    return K_MURGATROYD * u - ln_F(u)


u_cross = brentq(log_error, 7, 15)
worst = minimize_scalar(lambda u: -log_error(u), bounds=(0.5, u_cross),
                        method="bounded")
max_over = math.exp(-worst.fun) - 1
assert 0 < max_over < 0.12
u_low = brentq(lambda u: log_error(u) - math.log(0.9), u_cross, 30)
print("ACCURACY OF 0.891")
print(f"largest overestimate = {100*max_over:.2f} % at u = {worst.x:.2f}")
print(f"formula exact at u = {u_cross:.2f}; 10 % too low at u = {u_low:.2f}")
best_constants = []
for u_max in (3.0, 6.0, 12.0):
    us = np.linspace(0.02 * u_max, u_max, 80)
    lnFs = np.array([ln_F(u) for u in us])
    fit = minimize_scalar(lambda k: np.max(np.abs(k * us - lnFs)),
                          bounds=(0.8, 1.0), method="bounded",
                          options={"xatol": 1e-8})
    best_constants.append(fit.x)
    print(f"best single constant for 0 < u < {u_max:.0f}: {fit.x:.4f} "
          f"(largest error in ln J {fit.fun:.4f})")
assert np.all(np.diff(best_constants) > 0)

# ---------- worked example ----------
print("WORKED EXAMPLE (current densities in A/m^2)")
print("V (V) | u | J0 | J integrated | J Murgatroyd | error %")
voltages = np.array([1.0, 2.0, 5.0, 10.0])
currents = []
for V in voltages:
    u = gamma * math.sqrt(V / L)
    J0 = constant_mobility_current(V)
    J = solve_current(V, activated(gamma), 1.1 * u + 0.5)[0]
    assert abs(math.log(J / J0) - ln_F(u)) < 1e-5
    J_M = J0 * math.exp(K_MURGATROYD * u)
    currents.append(J)
    print(f"{V:4.0f} | {u:.4f} | {J0:.5g} | {J:.5g} | {J_M:.5g} | "
          f"{100*(J_M/J-1):+.2f}")
print(f"J integrated at 5 V = {currents[2]*0.1:.4g} mA/cm^2")

# ---------- bias when the integrated currents are fitted as data ----------
root_field = np.sqrt(voltages / L)
slope, intercept = np.polyfit(root_field,
                              np.log(np.array(currents) * L**3 / voltages**2), 1)
gamma_fit = slope / K_MURGATROYD
mu0_fit = math.exp(intercept) * 8 / (9 * eps)
print("PARAMETERS RECOVERED BY A MURGATROYD FIT TO THESE FOUR CURRENTS")
print(f"gamma = {gamma_fit:.4e} (m/V)^(1/2), bias {100*(gamma_fit/gamma-1):+.2f} %")
print(f"mu0 = {mu0_fit:.4e} m^2/(V s), bias {100*(mu0_fit/mu0-1):+.2f} %")

print("ALL CHECKS PASSED")
```

Output:

```
MODEL PARAMETERS
relative permittivity = 3.0; L = 100 nm
mu0 = 1.0e-10 m^2/(V s); gamma = 5.0e-04 (m/V)^(1/2)
constant mobility, integrated: J/(eps mu0 V^2/L^3) = 1.12500
constant mobility: exit field / mean field = 1.5000
RESPONSE OF ln J TO A LOCAL BUMP IN ln mu (width 0.05 L)
bump at x/L = 0.2: integrated 0.20925, weight formula 0.20924
bump at x/L = 0.8: integrated 0.03986, weight formula 0.03986
weight carried by the injecting half of the layer = 0.7929
initial slope of ln F: formula 0.83983, integrated at u = 0.05: 0.84021
quadratic coefficient: numerical 0.00765, 3/392 = 0.00765
UNIVERSAL FUNCTION (F by direct integration)
u | F | ln F/u | exp(0.891u) | error % | exit field/mean field
 1.0 | 2.3333 | 0.8473 | 2.4376 | +4.47 | 1.4120
 2.0 | 5.5209 | 0.8543 | 5.9417 | +7.62 | 1.3487
 4.0 | 32.049 | 0.8668 | 35.304 | +10.16 | 1.2646
 6.0 | 193.45 | 0.8775 | 209.77 | +8.43 | 1.2118
 8.0 | 1203.3 | 0.8866 | 1246.4 | +3.58 | 1.1760
10.0 | 7659.7 | 0.8944 | 7405.7 | -3.32 | 1.1503
15.0 | 8.4115e+05 | 0.9095 | 6.373e+05 | -24.23 | 1.1098
ln F at u = 15: exact 13.6425, large-u formula 13.6340
ACCURACY OF 0.891
largest overestimate = 10.16 % at u = 4.11
formula exact at u = 9.09; 10 % too low at u = 11.67
best single constant for 0 < u < 3: 0.8573 (largest error in ln J 0.0103)
best single constant for 0 < u < 6: 0.8716 (largest error in ln J 0.0353)
best single constant for 0 < u < 12: 0.8925 (largest error in ln J 0.1030)
WORKED EXAMPLE (current densities in A/m^2)
V (V) | u | J0 | J integrated | J Murgatroyd | error %
   1 | 1.5811 | 2.9883 | 11.483 | 12.225 | +6.46
   2 | 2.2361 | 11.953 | 81.024 | 87.648 | +8.18
   5 | 3.5355 | 74.707 | 1585.3 | 1743.7 | +9.99
  10 | 5.0000 | 298.83 | 23430 | 25716 | +9.76
J integrated at 5 V = 158.5 mA/cm^2
PARAMETERS RECOVERED BY A MURGATROYD FIT TO THESE FOUR CURRENTS
gamma = 4.9515e-04 (m/V)^(1/2), bias -0.97 %
mu0 = 9.4586e-11 m^2/(V s), bias -5.41 %
ALL CHECKS PASSED
```
